**Depletion of a doped sheet by a coplanar metal half-plane**

The program tests $W=4\varepsilon V/(\pi eN)$, where $W$ is the fully depleted width, $\varepsilon$ the absolute permittivity, $V$ the potential of the sheet interior above the metal, $e$ the elementary charge and $N$ the donor density per area. It asserts that Coulomb integration of the derived charges returns the derived field in the gap and zero field on both conductors. A numerical free-boundary solution that is not given $W$ yields 1.2706 in units of $\varepsilon V/(eN)$, against $4/\pi=1.2732$, and its potential and electron density are asserted to agree with the formulas. Strips 10% too short or too long are asserted to fail, through negative electron density and through a gap potential above $V$ respectively. For metal filling the half-space the solver gives 1.9968, against the derived value 2. The example, a lightly doped MoS$_2$ monolayer in SiO$_2$ with rough parameters, has $W=274$ nm. For the same parameters the output also gives the width for metal filling the half-space, the polarizability length of the sheet, and estimates of thermal smearing, donor discreteness and leakage.

## Verification by program

```python
# Depletion of a uniformly doped sheet (z=0, x>0) by a coplanar metal half-plane
# (z=0, x<0), both inside one dielectric.  Result under test:
#     W = 4 eps V / (pi e N)
# W: width of the fully depleted strip, eps: absolute permittivity,
# V: potential of the sheet interior above the metal, N: donors per area,
# n: electrons per area in the sheet, sigma: total charge per area.
# Scaled units of the solver: length eps V/(e N), potential V, charge e N.
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad, trapezoid

pi = np.pi


# ---------- Coulomb's law applied to the derived charges (W = 1) ----------
def derived_charge(s):
    if s < 0:
        return 1 - np.sqrt((1 - s) / (-s))
    if s <= 1:
        return 1.0
    return 1 - np.sqrt((s - 1) / s)


def coulomb_field(x):
    """In-plane field, unit e N/eps, as a principal-value integral."""
    c = 0.5 * min(abs(x), abs(x - 1))
    cuts = sorted([-10.0, 0.0, 1.0, 10.0, x - c, x + c])
    total = quad(derived_charge, x - c, x + c, weight='cauchy', wvar=x)[0]

    def integrand(s):
        return derived_charge(s) / (s - x)

    for a, b in zip([-np.inf] + cuts, cuts + [np.inf]):
        if not (a < x < b):
            total += quad(integrand, a, b, limit=300)[0]
    return -total / (2 * pi)


coulomb_error = 0.0
for x in (0.1, 0.3, 0.8):
    expected = -0.5 * np.sqrt((1 - x) / x)
    coulomb_error = max(coulomb_error, abs(coulomb_field(x) - expected))
for x in (-0.7, -3.0, 1.8, 4.0):
    coulomb_error = max(coulomb_error, abs(coulomb_field(x)))
assert coulomb_error < 1e-5

# ---------- free-boundary solution that does not know W ----------
cells = 900
edges = 0.5 * np.sinh(np.linspace(0, np.arcsinh(4000.0), cells + 1))
mid = 0.5 * (edges[1:] + edges[:-1])


def green_half_plane():
    """Potential at mid-cells of charged cells, grounded metal half-plane."""
    p, q = np.sqrt(mid)[:, None], np.sqrt(edges)[None, :]
    prim = (q**2 - p**2) * np.log(np.abs((p + q) / (p - q))) + 2 * p * q
    return np.diff(prim, axis=1) / (2 * pi)


def green_wall():
    """The same when the metal fills the whole half-space x<0."""
    x, s = mid[:, None], edges[None, :]
    prim = (x + s) * np.log(x + s) + (x - s) * np.log(np.abs(x - s))
    return np.diff(prim, axis=1) / (2 * pi)


def solve_fixed(A, depleted):
    """Donor charge on depleted cells, unit potential on all others."""
    free = ~depleted
    sigma = np.ones(cells)
    rhs = 1 - A[np.ix_(free, depleted)].sum(axis=1)
    sigma[free] = np.linalg.solve(A[np.ix_(free, free)], rhs)
    return sigma, A @ sigma


def solve_free_boundary(A):
    """Either n=0 and phi<V, or n>0 and phi=V, in every cell."""
    depleted = np.zeros(cells, dtype=bool)
    for _ in range(100):
        sigma, phi = solve_fixed(A, depleted)
        new = (sigma - phi) > 1e-9
        if np.array_equal(new, depleted):
            break
        depleted = new
    else:
        raise AssertionError("active set did not settle")
    k = int(np.argmin(depleted))
    assert depleted[:k].all() and not depleted[k:].any()
    # n^2 rises linearly from a regular depletion edge
    i, j = k + 2, k + 5
    ni, nj = (1 - sigma[i])**2, (1 - sigma[j])**2
    width = mid[i] - ni * (mid[j] - mid[i]) / (nj - ni)
    return width, sigma, phi


A_half = green_half_plane()
width_num, sigma_cold, phi_cold = solve_free_boundary(A_half)
width_law = 4 / pi
assert abs(width_num / width_law - 1) < 0.01


def potential(t):
    """Derived potential over V at x = t W inside the gap."""
    return 2 / pi * (np.sqrt(t * (1 - t)) + np.arcsin(np.sqrt(t)))


gap = mid < 0.98 * width_law
phi_error = np.max(np.abs(phi_cold[gap] - potential(mid[gap] / width_law)))
assert phi_error < 0.005
outer = (mid > 1.2 * width_law) & (mid < 20)
n_cold = 1 - sigma_cold
n_error = np.max(np.abs(n_cold[outer] - np.sqrt(1 - width_law / mid[outer])))
assert n_error < 0.015

# a depleted strip of the wrong width is inadmissible, in two distinct ways
short = mid < 0.9 * width_law
n_short = (1 - solve_fixed(A_half, short)[0])[~short].min()
long_ = mid < 1.1 * width_law
phi_long = solve_fixed(A_half, long_)[1][long_].max()
assert n_short < -0.01 and phi_long > 1.001

wall_num = solve_free_boundary(green_wall())[0]
assert abs(wall_num / 2 - 1) < 0.01

# ---------- worked example: rough parameters, MoS2 monolayer in SiO2 ----------
e, hbar, h, kB = sc.e, sc.hbar, sc.h, sc.k
eps_r, N, V, T, barrier = 3.9, 1e15, 1.0, 300.0, 0.5
mass, degeneracy = 0.5 * sc.m_e, 4
mobility, speed = 30e-4, 3e4
eps_in, thickness = 15.0, 0.65e-9
eps = eps_r * sc.epsilon_0
kT = kB * T / e
W = 4 * eps * V / (pi * e * N)
W_wall = 2 * eps * V / (e * N)
field_unit = e * N / (2 * eps)


def field(x):
    return field_unit * np.sqrt((W - x) / x)


drop = quad(field, 0, W)[0]
assert abs(drop / V - 1) < 1e-6

# thermal electrons: n = N exp((phi-V)/kT), Newton from the cold solution
tau = kT / V
phi = phi_cold.copy()
for _ in range(80):
    n_th = np.exp((phi - 1) / tau)
    residual = phi - A_half @ (1 - n_th)
    step = np.linalg.solve(np.eye(cells) + A_half * (n_th / tau), residual)
    phi -= step
    if np.max(np.abs(step)) < 1e-10:
        break
else:
    raise AssertionError("thermal solution did not converge")
n_th = np.exp((phi - 1) / tau)
near = mid < 10
half_cold = np.interp(0.5, n_cold[near], mid[near]) / width_law
half_warm = np.interp(0.5, n_th[near], mid[near]) / width_law
assert abs(half_cold / (4 / 3) - 1) < 0.01
n_at_edge = np.interp(width_law, mid, n_th)

# Fermi level below the band edge in the sheet interior, all donors ionized
dos = degeneracy * mass / (2 * pi * hbar**2) * e
fermi_depth = -kT * np.log(np.expm1(N / (dos * kT)))
filled = quad(lambda E: dos / (np.exp((E + fermi_depth) / kT) + 1), 0, 1)[0]
assert abs(filled / N - 1) < 1e-6
reverse_bias = V - (barrier - fermi_depth)
screening = 2 * eps * kT / (e * N)

# leakage: WKB tunnelling plus thermal emission over the barrier, which is
# lowered by the image of a planar wall
x = np.geomspace(0.02e-9, W * (1 - 1e-9), 20000)
profile = barrier - V * potential(x / W) - e / (16 * pi * eps * x)
lowering = barrier - profile.max()
energy = np.linspace(0, 1, 1001)
transmission = np.array([np.exp(-2 * np.sqrt(2 * mass * e) / hbar * trapezoid(
    np.sqrt(np.maximum(profile - E, 0)), x)) for E in energy])
supply = trapezoid(np.exp(-energy / kT) * transmission, energy)
modes = np.sqrt(2 * pi * mass * kB * T) / h
leakage = degeneracy * e**2 / h * modes * supply
injected = leakage / (e * speed)
sheet_resistance = 1 / (e * N * mobility)

print("TESTS")
print(f"largest Coulomb field error        {coulomb_error:.1e} eN/eps")
print(f"W from free-boundary solver        {width_num:.4f} eps V/(eN)")
print(f"W from formula, 4/pi               {width_law:.4f} eps V/(eN)")
print(f"largest potential error in gap     {phi_error:.1e} V/V")
print(f"largest density error, x>1.2W      {n_error:.1e} n/N")
print(f"strip 0.9W: lowest n/N             {n_short:.3f}")
print(f"strip 1.1W: highest phi/V in gap   {phi_long:.4f}")
print(f"thick metal: W from solver         {wall_num:.4f} eps V/(eN)")
print("INPUTS (rough)")
print(f"relative permittivity              {eps_r:.1f}")
print(f"donor density N                    {N*1e-4:.1e} cm^-2")
print(f"total potential drop V             {V:.2f} V")
print(f"barrier height                     {barrier:.2f} eV")
print(f"temperature                        {T:.0f} K")
print(f"electron mass                      {mass/sc.m_e:.2f} m_e")
print(f"spin-valley degeneracy             {degeneracy}")
print(f"mobility                           {mobility*1e4:.0f} cm2/Vs")
print(f"drift speed, set independently     {speed*100:.1e} cm/s")
print(f"sheet permittivity, in plane       {eps_in:.0f}")
print(f"sheet thickness                    {thickness*1e9:.2f} nm")
print("RESULTS")
print(f"depletion width W                  {W*1e9:.1f} nm")
print(f"field scale eN/(2 eps)             {field_unit*1e-8:.4f} MV/cm")
print(f"mean field V/W                     {V/W*1e-8:.4f} MV/cm")
print(f"field at W/2                       {field(W/2)*1e-8:.4f} MV/cm")
print(f"field 1 nm from metal              {field(1e-9)*1e-8:.3f} MV/cm")
print(f"potential at W/2                   {V*potential(0.5):.3f} V")
for ratio in (2, 10):
    print(f"n/N at {ratio:2d} W                        "
          f"{np.sqrt(1-1/ratio):.3f}")
print("NEGLECTED EFFECTS")
print(f"W for metal filling half-space     {W_wall*1e9:.1f} nm")
print(f"thermal energy kT                  {kT*1000:.2f} meV")
print(f"thermal screening length           {screening*1e9:.1f} nm")
print(f"half-density point, cold           {half_cold:.3f} W")
print(f"half-density point, 300 K          {half_warm:.3f} W")
print(f"n/N at x=W, 300 K                  {n_at_edge:.3f}")
print(f"N/(density of states kT)           {N/(dos*kT):.4f}")
print(f"Fermi depth, donors all ionized    {fermi_depth:.3f} eV")
print(f"reverse bias within V              {reverse_bias:.3f} V")
print(f"donors in a square of side W       {N*W**2:.0f}")
print(f"their relative fluctuation         {1/np.sqrt(N*W**2):.3f}")
print(f"sheet polarizability length        "
      f"{eps_in*thickness/(2*eps_r)*1e9:.2f} nm")
print(f"image lowering, wall estimate      {lowering:.3f} eV")
print(f"leakage, WKB estimate              {leakage*1e3:.2g} nA/um")
print(f"injected n/N at set drift speed    {injected/N:.1e}")
print(f"ohmic drop in the sheet            "
      f"{leakage*sheet_resistance*1e-3:.2g} mV/um")
print("tests ok")
```

It prints:

```
TESTS
largest Coulomb field error        4.7e-13 eN/eps
W from free-boundary solver        1.2706 eps V/(eN)
W from formula, 4/pi               1.2732 eps V/(eN)
largest potential error in gap     4.9e-05 V/V
largest density error, x>1.2W      2.1e-04 n/N
strip 0.9W: lowest n/N             -0.937
strip 1.1W: highest phi/V in gap   1.0099
thick metal: W from solver         1.9968 eps V/(eN)
INPUTS (rough)
relative permittivity              3.9
donor density N                    1.0e+11 cm^-2
total potential drop V             1.00 V
barrier height                     0.50 eV
temperature                        300 K
electron mass                      0.50 m_e
spin-valley degeneracy             4
mobility                           30 cm2/Vs
drift speed, set independently     3.0e+06 cm/s
sheet permittivity, in plane       15
sheet thickness                    0.65 nm
RESULTS
depletion width W                  274.4 nm
field scale eN/(2 eps)             0.0232 MV/cm
mean field V/W                     0.0364 MV/cm
field at W/2                       0.0232 MV/cm
field 1 nm from metal              0.384 MV/cm
potential at W/2                   0.818 V
n/N at  2 W                        0.707
n/N at 10 W                        0.949
NEGLECTED EFFECTS
W for metal filling half-space     431.1 nm
thermal energy kT                  25.85 meV
thermal screening length           11.1 nm
half-density point, cold           1.334 W
half-density point, 300 K          1.340 W
n/N at x=W, 300 K                  0.247
N/(density of states kT)           0.0093
Fermi depth, donors all ionized    0.121 eV
reverse bias within V              0.621 V
donors in a square of side W       75
their relative fluctuation         0.115
sheet polarizability length        1.25 nm
image lowering, wall estimate      0.154 eV
leakage, WKB estimate              1.5 nA/um
injected n/N at set drift speed    3.2e-04
ohmic drop in the sheet            3.2 mV/um
tests ok
```
